# Trap-assisted leakage in a high-k film: leading estimate and first corrections: test program

```python
"""Leakage through traps in a thin insulating film.
Result under test: J = q N nu, if each transfer takes one electron from
cathode to anode; J = q N nu / m if the N traps form chains of m in series.
N: traps per area; nu: mean net electrons passed per trap per second;
c, e: filling and emptying rates of a trap; q: elementary charge.
Film model: trapezoidal barrier, energies in eV from the cathode Fermi level,
lengths in nm, S = 2 * integral of the decay constant (tunnelling exponent).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq
from scipy.special import expit

q = sc.e
N_cm2, nu = 1e12, 1e6
J = q * N_cm2 * nu                       # A/cm^2
c = e = 2 * nu                           # equal filling and emptying

# Count random fill/empty events on a patch of 1 um x 1 um.
rng = np.random.default_rng(7)
patch_cm2 = (1e-4) ** 2
n_patch = int(round(N_cm2 * patch_cm2))
cycles = (rng.exponential(1 / c, (n_patch, 80))
          + rng.exponential(1 / e, (n_patch, 80)))
arrivals = np.cumsum(cycles, axis=1)
t_start, t_stop = 5e-6, 25e-6
assert arrivals[:, -1].min() > t_stop
count = int(np.sum((arrivals > t_start) & (arrivals <= t_stop)))
J_count = count * q / (patch_cm2 * (t_stop - t_start))
assert abs(J_count / J - 1) < 0.01       # counting noise is about 0.2 %


def chain_fluxes(rates):
    """Steady flux across each gap of a chain, from its master equation."""
    m = len(rates) - 1
    size = 2 ** m
    generator = np.zeros((size, size))
    moves = []
    for s in range(size):
        for j, rate in enumerate(rates):
            source_full = j == 0 or (s >> (j - 1)) & 1
            target_empty = j == m or not (s >> j) & 1
            if source_full and target_empty:
                new = s
                if j > 0:
                    new -= 1 << (j - 1)
                if j < m:
                    new += 1 << j
                generator[new, s] += rate
                generator[s, s] -= rate
                moves.append((j, s, rate))
    generator[-1, :] = 1.0               # total probability is one
    rhs = np.zeros(size)
    rhs[-1] = 1.0
    prob = np.linalg.solve(generator, rhs)
    flux = np.zeros(m + 1)
    for j, s, rate in moves:
        flux[j] += rate * prob[s]
    return flux, prob


# One trap with unequal rates, then the equal-rate case of the example.
flux1, _ = chain_fluxes([3.0, 1.7])
assert np.allclose(flux1, 3.0 * 1.7 / (3.0 + 1.7), rtol=1e-10)
flux_eq, prob_eq = chain_fluxes([c / 1e6, e / 1e6])
assert np.isclose(flux_eq[1] * 1e6, nu, rtol=1e-10)
filled = prob_eq[1]

# Three traps in series: transfers per trap overcount the electrode flux.
flux3, _ = chain_fluxes([3.0, 1.2, 2.5, 0.9])
gaps = np.array([0.8, 1.5, 1.6, 1.1])
assert np.isclose(flux3[1:].sum() / 3, flux3[0], rtol=1e-10)
assert np.isclose((gaps / gaps.sum()) @ flux3, flux3[0], rtol=1e-10)

# Rough typical film parameters.
t, V, phi, mass = 5.0, 1.0, 2.0, 0.2
level, eps_r, f0, F_break = -0.2, 20.0, 1e13, 4.0
k_free = np.sqrt(2 * sc.m_e * q) / sc.hbar * 1e-9    # 1/nm at 1 eV
k_film = k_free * np.sqrt(mass)


def barrier(x, E):
    return np.maximum(phi - E - V * x / t, 0.0)


def exponent(a, b, E):
    return (4 / 3) * k_film * t / V * (barrier(a, E)**1.5 - barrier(b, E)**1.5)


S = exponent(0, t, level)
S_quad = quad(lambda x: 2 * k_film * np.sqrt(barrier(x, level)), 0, t)[0]
assert np.isclose(S, S_quad, rtol=1e-8)

# Wave solution, carried back from the anode; metal band bottom at -5 eV.
k_left = k_free * np.sqrt(5 + level)
k_right = k_free * np.sqrt(5 + level + V)
psi, slope = 1.0 + 0j, 1j * k_right      # slope is derivative / mass ratio
slices = 2000
h = t / slices
for i in range(slices - 1, -1, -1):
    kap = k_film * np.sqrt(barrier((i + 0.5) * h, level))
    g, ch, sh = kap / mass, np.cosh(kap * h), np.sinh(kap * h)
    psi, slope = psi * ch - slope / g * sh, slope * ch - psi * g * sh
incident = (psi + slope / (1j * k_left)) / 2
T_wave = k_right / (k_left * abs(incident) ** 2)
prefactor = T_wave / np.exp(-S)
assert 0.25 < prefactor < 4.5            # within this one-band model only


def trap_rate(x, E=level):
    fill = f0 * np.exp(-exponent(0, x, E))
    empty = f0 * np.exp(-exponent(x, t, E))
    return fill * empty / (fill + empty)


x_best = brentq(lambda x: exponent(0, x, level) - exponent(x, t, level), 0, t)
nu_max = f0 / 2 * np.exp(-S / 2)
grid = np.linspace(0, t, 20001)
rates_grid = trap_rate(grid)
assert abs(grid[np.argmax(rates_grid)] - x_best) < 0.02
assert np.isclose(rates_grid.max(), nu_max, rtol=1e-4)
kappa = k_film * np.sqrt(barrier(x_best, level))
depth_factor = trapezoid(rates_grid, grid) / t / nu_max
depth_formula = np.pi / (2 * kappa * t)
assert abs(depth_formula / depth_factor - 1) < 0.02   # local-slope formula
lower_barrier = trap_rate(grid, level + 0.1).max() / nu_max


def window(temp):
    kT = sc.k * temp / q
    return expit(-level / kT), expit(-(level + V) / kT)


# Two-way exchange with both electrodes, solved as a two-state problem.
for fL, fR in [(0.8, 0.3), window(300.0)]:
    up, down = c * fL + e * fR, c * (1 - fL) + e * (1 - fR)
    occ = np.linalg.solve([[-up, down], [1.0, 1.0]], [0.0, 1.0])
    to_anode = occ[1] * e * (1 - fR) - occ[0] * e * fR
    assert np.isclose(to_anode, (fL - fR) * c * e / (c + e), rtol=1e-9)
net300 = window(300.0)[0] - window(300.0)[1]
net400 = window(400.0)[0] - window(400.0)[1]

# Direct tunnelling with no traps, by two different energy integrals.
kT = sc.k * 300.0 / q
pref = q * sc.m_e * q**2 / (2 * np.pi**2 * sc.hbar**3) / 1e4
Ex = np.linspace(-3, 1, 801)
trans = np.exp(-exponent(0, t, Ex))
supply = kT * (np.logaddexp(0, -Ex / kT) - np.logaddexp(0, -(Ex + V) / kT))
J_direct = pref * trapezoid(trans * supply, Ex)
Et = np.linspace(0, 4.5, 1801)
total = Ex[:, None] + Et[None, :]
occ_diff = expit(-total / kT) - expit(-(total + V) / kT)
J_double = pref * trapezoid(trans * trapezoid(occ_diff, Et, axis=1), Ex)
assert abs(J_double / J_direct - 1) < 0.01
assert J_direct < 0.01 * J

# Potential of the trapped charge, as a sheet at mid-film.
eps = eps_r * sc.epsilon_0
sheet = q * N_cm2 * 1e4 * filled
V_sheet = sheet * t * 1e-9 / (4 * eps)
n = 100
step = t * 1e-9 / n
lap = 2 * np.eye(n - 1) - np.eye(n - 1, k=1) - np.eye(n - 1, k=-1)
source = np.zeros(n - 1)
source[n // 2 - 1] = sheet * step / eps
assert np.isclose(np.linalg.solve(lap, source)[n // 2 - 1], V_sheet, rtol=1e-8)
spacing = 1e7 / np.sqrt(N_cm2)           # nm
V_pair = q / (4 * np.pi * eps * spacing * 1e-9)
field = V / t * 10                       # MV/cm

print(f"elementary charge: {q:.4e} C")
print(f"trap density N: {N_cm2:.1e} cm^-2")
print(f"transfer rate per trap nu: {nu:.1e} s^-1")
print(f"electron flux N nu: {N_cm2 * nu:.1e} cm^-2 s^-1")
print(f"leakage J = q N nu: {J:.4f} A/cm^2")
print(f"same leakage: {J * 1e4:.0f} A/m^2")
print(f"current per trap: {q * nu * 1e12:.3f} pA")
print(f"traps on 1 square micrometre: {n_patch}")
print(f"current through 1 square micrometre: {J * patch_cm2 * 1e9:.2f} nA")
print(f"counted events in {(t_stop - t_start) * 1e6:.0f} us: {count}")
print(f"leakage from counted events: {J_count:.4f} A/cm^2")
print(f"filling rate = emptying rate: {c:.1e} s^-1")
print(f"fraction of time filled: {filled:.2f}")
for m in (2, 3):
    print(f"leakage if chains hold {m} traps: {J / m:.4f} A/cm^2")
print(f"film thickness: {t:.1f} nm")
print(f"voltage: {V:.1f} V")
print(f"cathode barrier (rough): {phi:.1f} eV")
print(f"tunnelling mass (rough): {mass:.1f} m0")
print(f"trap level from cathode Fermi level: {level:.1f} eV")
print(f"attempt rate (rough): {f0:.0e} s^-1")
print(f"relative permittivity (rough): {eps_r:.0f}")
print(f"field: {field:.1f} MV/cm")
print(f"breakdown field (rough): {F_break:.1f} MV/cm")
print(f"field / breakdown field: {field / F_break:.2f}")
print(f"tunnelling exponent S of whole film: {S:.2f}")
print(f"wave transmission / exp(-S): {prefactor:.2f}")
print(f"best trap depth from cathode: {x_best:.2f} nm")
print(f"barrier above trap level there: {barrier(x_best, level):.2f} eV")
print(f"decay constant there: {kappa:.2f} nm^-1")
print(f"largest estimated trap rate: {nu_max:.2e} s^-1")
print(f"rate factor for 0.1 eV lower barrier: {lower_barrier:.2f}")
print(f"mean/largest rate, even depth spread: {depth_factor:.4f}")
print(f"same from pi/(2 kappa t): {depth_formula:.4f}")
print(f"J if nu is largest rate, even spread: {J * depth_factor:.4f} A/cm^2")
print(f"net transfer factor fL - fR at 300 K: {net300:.5f}")
print(f"net transfer factor fL - fR at 400 K: {net400:.5f}")
print(f"direct tunnelling at 300 K: {J_direct:.1e} A/cm^2")
print(f"direct tunnelling / trap leakage: {J_direct / J:.1e}")
print(f"potential of trapped charge at mid-film: {V_sheet * 1e3:.1f} mV")
print(f"trap spacing if on a square grid: {spacing:.1f} nm")
print(f"unscreened repulsion at that spacing: {V_pair * 1e3:.1f} meV")
print("verified")
```

Output:

```
elementary charge: 1.6022e-19 C
trap density N: 1.0e+12 cm^-2
transfer rate per trap nu: 1.0e+06 s^-1
electron flux N nu: 1.0e+18 cm^-2 s^-1
leakage J = q N nu: 0.1602 A/cm^2
same leakage: 1602 A/m^2
current per trap: 0.160 pA
traps on 1 square micrometre: 10000
current through 1 square micrometre: 1.60 nA
counted events in 20 us: 200413
leakage from counted events: 0.1605 A/cm^2
filling rate = emptying rate: 2.0e+06 s^-1
fraction of time filled: 0.50
leakage if chains hold 2 traps: 0.0801 A/cm^2
leakage if chains hold 3 traps: 0.0534 A/cm^2
film thickness: 5.0 nm
voltage: 1.0 V
cathode barrier (rough): 2.0 eV
tunnelling mass (rough): 0.2 m0
trap level from cathode Fermi level: -0.2 eV
attempt rate (rough): 1e+13 s^-1
relative permittivity (rough): 20
field: 2.0 MV/cm
breakdown field (rough): 4.0 MV/cm
field / breakdown field: 0.50
tunnelling exponent S of whole film: 29.76
wave transmission / exp(-S): 3.68
best trap depth from cathode: 2.32 nm
barrier above trap level there: 1.74 eV
decay constant there: 3.02 nm^-1
largest estimated trap rate: 1.72e+06 s^-1
rate factor for 0.1 eV lower barrier: 1.57
mean/largest rate, even depth spread: 0.1041
same from pi/(2 kappa t): 0.1040
J if nu is largest rate, even spread: 0.0167 A/cm^2
net transfer factor fL - fR at 300 K: 0.99956
net transfer factor fL - fR at 400 K: 0.99699
direct tunnelling at 300 K: 1.6e-04 A/cm^2
direct tunnelling / trap leakage: 1.0e-03
potential of trapped charge at mid-film: 5.7 mV
trap spacing if on a square grid: 10.0 nm
unscreened repulsion at that spacing: 7.2 meV
verified
```
